# Ninety-degree Coulomb scattering of identical nuclei with spin: verification in Python

```python
# Result under test: for unpolarized identical nuclei of spin I, the Coulomb
# intensity at 90 degrees (centre of mass) is the summed classical intensity
# of projectile and recoil times 1 + (-1)**(2I)/(2I+1).
# Symbols: eta = Z^2 e^2/(4 pi eps0 hbar v), k = relative wave number,
# d = 2 eta/k = head-on closest approach, b = impact parameter,
# twoI = 2I, theta = centre-of-mass angle. Intensities are per steradian.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import loggamma

# ---------- quantum side: partial waves and explicit spin matrices ----------
def times_x(a):
    """Legendre coefficients of x * sum a_l P_l(x)."""
    l = np.arange(len(a))
    c = np.zeros(len(a), dtype=complex)
    c[1:] += l[1:] / (2 * l[1:] - 1) * a[:-1]
    c[:-1] += (l[:-1] + 1) / (2 * l[:-1] + 3) * a[1:]
    return c

def parity_amplitudes(eta, theta, lmax=1200, reductions=4):
    """f(theta)+f(pi-theta) and f(theta)-f(pi-theta), for k = 1.
    The series is multiplied by (1-x^2)^n to make it converge."""
    x = np.cos(theta)
    l = np.arange(lmax)
    coef = (2 * l + 1) * np.exp(2j * loggamma(l + 1 + 1j * eta).imag)
    legendre = np.ones(lmax)
    legendre[1] = x
    for n in range(1, lmax - 1):
        legendre[n + 1] = ((2*n + 1)*x*legendre[n] - n*legendre[n - 1])/(n + 1)
    result = []
    for parity in (0, 1):
        a = np.where(l % 2 == parity, coef, 0)
        for _ in range(reductions):
            a = (a - times_x(times_x(a)))[:-2]
        total = np.sum(a * legendre[:len(a)]) / (1 - x * x)**reductions
        result.append(total / 1j)
    return result

def swap_matrix(twoI):
    n = twoI + 1
    P = np.zeros((n * n, n * n))
    for i in range(n):
        for j in range(n):
            P[j * n + i, i * n + j] = 1
    return P

def spin_amplitude(twoI, even, odd):
    """Even space states need swap = (-1)^(2I), odd ones the opposite."""
    P = (-1)**twoI * swap_matrix(twoI)
    one = np.eye(len(P))
    return even * (one + P) / 2 + odd * (one - P) / 2

def unpolarized(twoI, even, odd):
    A = spin_amplitude(twoI, even, odd)
    return np.sum(np.abs(A)**2) / (twoI + 1)**2

# ---------- classical side: orbit integral, lengths in units of d ----------
WEIGHTS = np.array([0.18175, 0.50986, 0.28022, 0.02817])
RATES = np.array([3.1998, 0.94229, 0.4029, 0.20162])
nodes, node_weights = np.polynomial.legendre.leggauss(200)
s_nodes, s_weights = (nodes + 1) / 2, node_weights / 2

def deflection(b, screen=np.inf):
    """Angle from the orbit integral; universal (ZBL) screening if finite."""
    def radial(u):
        reduced = 1 / (np.asarray(u) * screen)
        phi = np.exp(-np.multiply.outer(reduced, RATES)) @ WEIGHTS
        return 1 - u * phi - (b * u)**2
    u_max = brentq(radial, 1e-9, 1 / b, xtol=1e-15, rtol=1e-15)
    u = u_max * (1 - s_nodes**2)
    integrand = 2 * u_max * s_nodes / np.sqrt(radial(u))
    return np.pi - 2 * b * np.sum(s_weights * integrand)

def orbit_intensity(theta, screen=np.inf):
    b = brentq(lambda t: deflection(t, screen) - theta, 0.05, 5, xtol=1e-12)
    h = 1e-3
    slope = (deflection(b + h, screen) - deflection(b - h, screen)) / (2 * h)
    return b / (np.sin(theta) * abs(slope))

# ---------- derived formulas ----------
def rutherford(theta):
    return 1 / (16 * np.sin(theta / 2)**4)          # units of d^2

def identical_formula(theta, eta, twoI):
    r1, r2 = rutherford(theta), rutherford(np.pi - theta)
    phase = eta * np.log(np.tan(theta / 2)**2)
    return r1 + r2 + 2*(-1)**twoI/(twoI + 1)*np.sqrt(r1*r2)*np.cos(phase)

def factor_formula(twoI):
    return 1 + (-1)**twoI / (twoI + 1)

# ---------- example inputs ----------
Z, mass_number, twoI_B = 5, 11, 3
E_lab = 2e6 * sc.e
mass = mass_number * sc.atomic_mass
speed = np.sqrt(2 * E_lab / mass)
E_cm = E_lab / 2
coulomb = Z**2 * sc.e**2 / (4 * np.pi * sc.epsilon_0)
eta_B = coulomb / (sc.hbar * speed)
k_B_wave = mass * speed / (2 * sc.hbar)
d = coulomb / E_cm
assert abs(d * k_B_wave / (2 * eta_B) - 1) < 1e-12

# ---------- test: the Coulomb wave and its scattered amplitude ----------
mp.mp.dps = 30
eta_t = mp.mpf(1)
def wave(x, y, z):
    r = mp.sqrt(x*x + y*y + z*z)
    return mp.exp(1j*z) * mp.hyp1f1(-1j*eta_t, 1, 1j*(r - z))
point = [mp.mpf('1.1'), mp.mpf('0.4'), mp.mpf('0.7')]
h = mp.mpf('1e-8')
centre = wave(*point)
laplacian = mp.mpc(0)
for axis in range(3):
    up, down = list(point), list(point)
    up[axis] += h
    down[axis] -= h
    laplacian += (wave(*up) + wave(*down) - 2 * centre) / h**2
radius = mp.sqrt(sum(q*q for q in point))
assert abs(laplacian + (1 - 2*eta_t/radius)*centre) < 1e-9

for theta_t in (mp.pi/2, 7*mp.pi/18):
    r = mp.mpf(10)**5
    half = mp.sin(theta_t/2)**2
    rho, z = 2*r*half, r*mp.cos(theta_t)
    norm = mp.exp(-mp.pi*eta_t/2) * mp.gamma(1 + 1j*eta_t)
    full = norm * mp.exp(1j*z) * mp.hyp1f1(-1j*eta_t, 1, 1j*rho)
    series = sum(mp.rf(-1j*eta_t, n)**2/mp.factorial(n)*(-1/(1j*rho))**n
                 for n in range(7))
    incident = mp.exp(1j*z + 1j*eta_t*mp.log(rho)) * series
    f_wave = (full - incident)*r*mp.exp(-1j*(r - eta_t*mp.log(2*r)))
    sigma0 = mp.arg(mp.gamma(1 + 1j*eta_t))
    f_closed = -eta_t/(2*half)*mp.exp(2j*sigma0 - 1j*eta_t*mp.log(half))
    assert abs(f_wave/f_closed - 1) < 1e-4      # next term is of order 1/(kr)

# ---------- test: classical law, spin counts, 90-degree factor ----------
for degrees in (70, 90, 110):
    t = np.radians(degrees)
    assert abs(orbit_intensity(t) / rutherford(t) - 1) < 1e-5
for twoI in range(7):
    eig = np.linalg.eigvalsh(swap_matrix(twoI))
    I = twoI / 2
    assert np.sum(eig > 0) == round((I + 1) * (twoI + 1))
    assert np.sum(eig < 0) == round(I * (twoI + 1))

right = np.pi / 2
orbit_sum = 2 * orbit_intensity(right)
factors = {}
for eta in (0.7, eta_B, 25.0):
    even, odd = parity_amplitudes(eta, right)
    for twoI in range(7):
        ratio = unpolarized(twoI, even, odd) / ((2*eta)**2 * orbit_sum)
        assert abs(ratio - factor_formula(twoI)) < 2e-5
        if eta == eta_B:
            factors[twoI] = ratio

# ---------- test: general angle and orthogonal spins ----------
t70 = np.radians(70)
even, odd = parity_amplitudes(eta_B, t70)
for twoI in range(7):
    direct = unpolarized(twoI, even, odd) / (2*eta_B)**2
    assert abs(direct / identical_formula(t70, eta_B, twoI) - 1) < 1e-6
column = spin_amplitude(1, even, odd)[:, 1]       # one spin up, one down
plain = orbit_intensity(t70) + orbit_intensity(np.pi - t70)
assert abs(np.sum(np.abs(column)**2)/(2*eta_B)**2 / plain - 1) < 1e-5

# ---------- laboratory frame ----------
def lab_angle(t):
    return np.arctan2(np.sin(t), 1 + np.cos(t))
step = 1e-4
lab_slope = (lab_angle(right + step) - lab_angle(right - step)) / (2*step)
lab_ratio = np.sin(right) / (np.sin(lab_angle(right)) * lab_slope)
assert abs(lab_ratio - 4*np.cos(lab_angle(right))) < 1e-6

barn = 1e-28
single = rutherford(right) * d**2 / barn
summed = 2 * single
quantum = summed * factor_formula(twoI_B)
quantum_lab = quantum * lab_ratio

# ---------- slit: 1 degree either side of 45 degrees in the laboratory ------
half_lab = np.radians(1.0)
half_cm = 2 * half_lab
azimuth = np.radians(2.0)
lo, hi = right - half_cm, right + half_cm
q_int = quad(lambda t: identical_formula(t, eta_B, twoI_B)*np.sin(t), lo, hi)[0]
c_int = quad(lambda t: (rutherford(t) + rutherford(np.pi - t))*np.sin(t),
             lo, hi)[0]
slit_factor = q_int / c_int
blur = np.sin(2*eta_B*half_cm) / (2*eta_B*half_cm)
assert abs(slit_factor - (1 + (factor_formula(twoI_B) - 1)*blur)) < 2e-3
fringe = np.degrees(2*np.arctan(np.exp(np.pi/eta_B)) - right)
fringe_estimate = np.degrees(np.pi/eta_B)
assert abs(fringe / fringe_estimate - 1) < 0.05

thickness, density, ions = 20e-9, 1.3e29, 1e13     # m, 1/m^3, number
counts = ions * density * thickness * azimuth * q_int * d**2
counts_classical = ions * density * thickness * azimuth * c_int * d**2

# ---------- sizes of neglected effects ----------
other_isotope = 0.2
mixed_factor = (1 - other_isotope)*factor_formula(twoI_B) + other_isotope
stopping = 1e3 * sc.e / 1e-9                      # J/m
loss = stopping * thickness / E_lab
loss_intensity = quad(lambda s: (1 - loss*s)**-2, 0, 1)[0] - 1
a0 = sc.physical_constants['Bohr radius'][0]
screen_length = 0.8854 * a0 / (2 * Z**0.23)
screen_change = orbit_intensity(right, screen_length/d)/orbit_intensity(right) - 1
screen_estimate = -(WEIGHTS @ RATES) * d / screen_length
assert abs(screen_change / screen_estimate - 1) < 0.05
r_min = d / 2 * (1 + 1/np.sin(right/2))
compton = sc.hbar / (sc.m_e * sc.c)
vacuum = 2*sc.alpha/(3*np.pi) * quad(
    lambda t: np.exp(-2*r_min*t/compton)*(1 + 0.5/t**2)*np.sqrt(t*t - 1)/t**2,
    1, np.inf, limit=200)[0]
temperature, phonon = 300.0, 0.1*sc.e
kinetic = phonon/4 / np.tanh(phonon/(2*sc.k*temperature))
motion_angle = np.degrees(np.sqrt(2*kinetic/mass) / speed)
quadrupole = 4e-30                                # m^2
quad_phase = eta_B * quadrupole / (4*Z*r_min**2)
moment = 3 * sc.physical_constants['nuclear magneton'][0]
magnetic_phase = eta_B * moment*speed/(sc.c**2*Z*sc.e*r_min)
contact = 2 * 1.2e-15 * mass_number**(1/3)
action = quad(lambda r: np.sqrt(max(d/r - 1, 0)), contact, d)[0]
tunnelling = np.exp(-2 * k_B_wave * action)

# ---------- printed numbers ----------
fm = 1e-15
print("Ratio at 90 deg, partial waves / classical orbit sum:")
for twoI in range(7):
    print(f"  I = {twoI/2:.1f}: computed {factors[twoI]:.5f}, "
          f"formula {factor_formula(twoI):.5f}")
print(f"Example: Z = {Z}, mass = {mass_number} u, I = {twoI_B/2}")
print(f"Laboratory energy = {E_lab/sc.e/1e6:.2f} MeV")
print(f"Centre-of-mass energy = {E_cm/sc.e/1e6:.2f} MeV")
print(f"Speed = {speed:.4e} m/s")
print(f"eta = {eta_B:.3f} (no unit)")
print(f"Wave number k = {k_B_wave*fm:.4f} 1/fm")
print(f"Head-on closest approach d = {d/fm:.2f} fm")
print(f"Closest approach of the 90 deg orbit = {r_min/fm:.2f} fm")
print(f"Impact parameter of the 90 deg orbit = {d/2/fm:.2f} fm")
print(f"Rutherford intensity, one nucleus = {single:.3f} barn/sr")
print(f"Summed classical intensity = {summed:.3f} barn/sr")
print(f"Identical-nuclei intensity = {quantum:.3f} barn/sr")
print(f"  the same = {quantum*1e-24:.3e} cm2/sr")
print(f"Laboratory angle = {np.degrees(lab_angle(right)):.1f} deg")
print(f"Laboratory / centre-of-mass intensity = {lab_ratio:.4f}")
print(f"Laboratory intensity = {quantum_lab:.3f} barn/sr")
print(f"Full phase cycle from 90 deg, exact = {fringe:.2f} deg")
print(f"Full phase cycle, estimate pi/eta = {fringe_estimate:.2f} deg")
print(f"Slit half-width, laboratory = {np.degrees(half_lab):.1f} deg")
print(f"Slit azimuth width = {np.degrees(azimuth):.1f} deg")
print(f"Layer thickness = {thickness*1e9:.0f} nm")
print(f"Layer density (rough) = {density*1e-6:.1e} 1/cm3")
print(f"Incident ions = {ions:.0e}")
print(f"Slit counts, identical nuclei = {counts:.0f}")
print(f"Slit counts, classical sum = {counts_classical:.0f}")
print("Neglected effects:")
print(f"  factor averaged over slit = {slit_factor:.4f}")
print(f"  other-isotope fraction (rough) = {other_isotope:.1f}")
print(f"  factor with that isotope mixture = {mixed_factor:.3f}")
print(f"  stopping power (rough) = {stopping*1e-9/sc.e:.0f} eV/nm")
print(f"  intensity change by energy loss = {100*loss_intensity:.2f} %")
print(f"  screening length = {screen_length/fm:.0f} fm")
print(f"  intensity change by screening, ZBL model = {100*screen_change:.3f} %")
print(f"  vacuum polarization / Coulomb energy = {100*vacuum:.3f} %")
print(f"  (v/c)^2 = {(speed/sc.c)**2:.2e}")
print(f"  temperature = {temperature:.0f} K, phonon = {phonon/sc.e:.1f} eV")
print(f"  laboratory angle blur by atomic motion = {motion_angle:.4f} deg")
print(f"  dimensional scale of quadrupole phase (rough 4 fm2) = {quad_phase:.1e} rad")
print(f"  magnetic phase (rough 3 magnetons) = {magnetic_phase:.1e} rad")
print(f"  nuclear contact distance (rough) = {contact/fm:.2f} fm")
print(f"  WKB exponential factor for tunnelling to contact = {tunnelling:.1e}")
print(f"  inner-shell radius a0/Z = {a0/Z/fm:.0f} fm")
print(f"  90 deg closest approach / that radius = {r_min*Z/a0:.4f}")
print("all tests passed")
```

It prints:

```
Ratio at 90 deg, partial waves / classical orbit sum:
  I = 0.0: computed 2.00000, formula 2.00000
  I = 0.5: computed 0.50000, formula 0.50000
  I = 1.0: computed 1.33333, formula 1.33333
  I = 1.5: computed 0.75000, formula 0.75000
  I = 2.0: computed 1.20000, formula 1.20000
  I = 2.5: computed 0.83333, formula 0.83333
  I = 3.0: computed 1.14286, formula 1.14286
Example: Z = 5, mass = 11 u, I = 1.5
Laboratory energy = 2.00 MeV
Centre-of-mass energy = 1.00 MeV
Speed = 5.9233e+06 m/s
eta = 9.233 (no unit)
Wave number k = 0.5130 1/fm
Head-on closest approach d = 36.00 fm
Closest approach of the 90 deg orbit = 43.45 fm
Impact parameter of the 90 deg orbit = 18.00 fm
Rutherford intensity, one nucleus = 3.240 barn/sr
Summed classical intensity = 6.480 barn/sr
Identical-nuclei intensity = 4.860 barn/sr
  the same = 4.860e-24 cm2/sr
Laboratory angle = 45.0 deg
Laboratory / centre-of-mass intensity = 2.8284
Laboratory intensity = 13.745 barn/sr
Full phase cycle from 90 deg, exact = 19.13 deg
Full phase cycle, estimate pi/eta = 19.49 deg
Slit half-width, laboratory = 1.0 deg
Slit azimuth width = 2.0 deg
Layer thickness = 20 nm
Layer density (rough) = 1.3e+23 1/cm3
Incident ions = 1e+13
Slit counts, identical nuclei = 31528
Slit counts, classical sum = 41097
Neglected effects:
  factor averaged over slit = 0.7672
  other-isotope fraction (rough) = 0.2
  factor with that isotope mixture = 0.800
  stopping power (rough) = 1000 eV/nm
  intensity change by energy loss = 1.01 %
  screening length = 16179 fm
  intensity change by screening, ZBL model = -0.267 %
  vacuum polarization / Coulomb energy = 0.158 %
  (v/c)^2 = 3.90e-04
  temperature = 300 K, phonon = 0.1 eV
  laboratory angle blur by atomic motion = 0.0065 deg
  dimensional scale of quadrupole phase (rough 4 fm2) = 9.8e-04 rad
  magnetic phase (rough 3 magnetons) = 2.6e-04 rad
  nuclear contact distance (rough) = 5.34 fm
  WKB exponential factor for tunnelling to contact = 7.0e-14
  inner-shell radius a0/Z = 10584 fm
  90 deg closest approach / that radius = 0.0041
all tests passed
```
